**Gauge-origin independence of the magnetisability and shielding of the hydrogen atom**

For the non-relativistic, spinless hydrogen atom with a fixed nucleus at the origin (atomic units), a uniform field $\mathbf B$ with gauge origin $\mathbf d$ gives the first-order function $\psi_1=\tfrac i2(\mathbf B\times\mathbf d)\cdot\mathbf r\,\psi_0$ and the magnetisability parts $\xi^{\rm dia}=-\tfrac12-D/4$ and $\xi^{\rm para}=D/4$, where $D_{ab}=d^2\delta_{ab}-d_ad_b$. The shielding $\sigma_{ab}=\partial^2E/\partial m_a\partial B_b$ of a dipole $\mathbf m$ at the nucleus is $\alpha^2/3$ with no paramagnetic part, while for a dipole at $\mathbf R\neq0$ the diamagnetic shift $\alpha^2q(\delta_{ab}\,\mathbf d\cdot\hat{\mathbf R}-d_a\hat R_b)/2R^2$, with $q$ the electronic charge inside radius $R$, is cancelled by the paramagnetic term. The program asserts that the symbolically differentiated residual of the first-order equation vanishes at three rational points and does not vanish for the opposite sign of $\psi_1$. It builds a Laguerre $s+p$ basis with exponent 1.3, forms all matrices by quadrature from the vector potentials, and asserts that $\psi_1$, the diamagnetic and paramagnetic tensors and the finite-field totals match the closed forms. It also asserts the $2p$ share $2^{13}/3^9$ of the Thomas–Reiche–Kuhn sum, the origin error $(\zeta-1)D/4$ of the minimal basis with exponent $\zeta$, and the decrease of that error with basis size. For $\mathbf d=(1,0,2)$ bohr the output shows $\xi=-0.5$ a.u. ($-3.9455\times10^{-29}$ J T$^{-2}$), $\sigma=17.75$ ppm at the nucleus, and $\sigma_\perp=2.078$, $\sigma_\parallel=6.450$ ppm at $\mathbf R=(0,0,1.5)$ bohr.

## Verification by program

```python
# Hydrogen atom (fixed nucleus at 0, atomic units, no spin) in A = A_B + A_m,
#   A_B = (1/2) B x (r-d), d = gauge origin;  A_m = alpha^2 m x s/s^3, s = r-R.
# xi_ab = -d2E/dB_a dB_b, sigma_ab = d2E/dm_a dB_b, D_ab = d^2 delta_ab - d_a d_b.
# Claims: psi1 = (i/2)(B x d).r psi0; xi_dia = -1/2 - D/4, xi_para = +D/4;
# at the nucleus sigma_dia = alpha^2/3, sigma_para = 0; for a probe at R the shift
# of sigma_dia, alpha^2 q/(2R^2)(delta d.Rhat - d_a Rhat_b), is cancelled by
# sigma_para, leaving sigma_par = alpha^2[P/R^3+t], sigma_perp = alpha^2[-P/2R^3+t],
# t=(1+2R)e^{-2R}/3, with q, P the polynomial-exponential forms coded below.
# Independent road: Laguerre s+p basis (exponent zeta != 1), matrices by quadrature
# from the vector potentials, sum over basis states and finite-field diagonalisation.
# Internally mu = alpha^2 m, so shieldings are in units of alpha^2.
import numpy as np, sympy as sp
from scipy.linalg import eigh, eigvalsh
from scipy.special import eval_genlaguerre as lag, roots_laguerre, gammaln, zeta as hurwitz
from scipy.integrate import quad
from scipy.constants import alpha, physical_constants
from numpy.polynomial.legendre import leggauss

# ---------- symbolic residual of the first-order equation ----------
X = sp.symbols('x y z', real=True); Bs = sp.symbols('B1:4'); ds = sp.symbols('d1:4')
rv, Bv, dv = sp.Matrix(X), sp.Matrix(Bs), sp.Matrix(ds)
rs = sp.sqrt(rv.dot(rv)); p0 = sp.exp(-rs)
HBpsi0 = (Bv.cross(rv - dv)/2).dot(sp.Matrix([-sp.I*sp.diff(p0, v) for v in X]))
def residual(sign):
    p1 = sign*sp.I/2*Bv.cross(dv).dot(rv)*p0
    return -sum(sp.diff(p1, v, 2) for v in X)/2 - p1/rs + p1/2 + HBpsi0
for seed in (1, 2, 3):
    ints = np.random.default_rng(seed).integers(1, 30, 9)
    sub = {s: sp.Rational(int(n), 11) for s, n in zip(X + Bs + ds, ints)}
    assert abs(complex(residual(1).subs(sub).evalf(30))) < 1e-20
    assert abs(complex(residual(-1).subs(sub).evalf(30))) > 1e-6

# ---------- grids and basis ----------
d = np.array([1.0, 0.0, 2.0]); R = 1.5; Rvec = np.array([0, 0, R]); Rhat = Rvec/R
zeta, N, I3, zero = 1.3, 12, np.eye(3), np.zeros(3)
def sphere(centre, r, wr, nth, nph):
    ct, wt = leggauss(nth); st = np.sqrt(1 - ct**2); ph = 2*np.pi*(np.arange(nph) + .5)/nph
    u = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)),
                  np.outer(ct, np.ones(nph))], -1).reshape(-1, 3)
    wa = np.repeat(wt, nph)*2*np.pi/nph
    return (centre + r[:, None, None]*u[None]).reshape(-1, 3), np.outer(wr*r**2, wa).ravel()
xl, wl = roots_laguerre(40)
P1, W1 = sphere(zero, xl/(2*zeta), wl*np.exp(xl)/(2*zeta), 6, 10)
xg, wg = leggauss(16); edges = [0, .5*R, R, 2*R, 6, 12, 20, 40]
rr = np.concatenate([a + (b - a)*(xg + 1)/2 for a, b in zip(edges, edges[1:])])
wr = np.concatenate([(b - a)*wg/2 for a, b in zip(edges, edges[1:])])
pts, wts = [], []
for centre, sgn in ((zero, -1), (Rvec, 1)):          # Becke partition
    p, w = sphere(centre, rr, wr, 48, 6)
    m_ = (np.linalg.norm(p, axis=1) - np.linalg.norm(p - Rvec, axis=1))/R
    for _ in range(3): m_ = 1.5*m_ - .5*m_**3
    pts.append(p); wts.append(w*.5*(1 + sgn*m_))
P2, W2 = np.vstack(pts), np.concatenate(wts)

def basis(P, scale):
    r = np.linalg.norm(P, axis=1); u = P/r[:, None]; e = np.exp(-zeta*r); x = 2*zeta*r
    phi = np.empty((4*N, len(r))); grad = np.empty((4*N, len(r), 3))
    for n in range(N):
        for l in (0, 1):
            a = 2*l + 2; L = lag(n, a, x); dL = -lag(n - 1, a + 1, x) if n else 0*x
            f = L*e; df = (2*zeta*dL - zeta*L)*e
            if l == 0:
                phi[n] = f; grad[n] = df[:, None]*u
            else:
                for i in range(3):
                    j = (i + 1)*N + n
                    phi[j] = P[:, i]*f; grad[j] = (P[:, i]*df)[:, None]*u; grad[j, :, i] += f
    phi *= scale[:, None]; grad *= scale[:, None, None]
    return phi, grad
scale = 1/np.sqrt((basis(P1, np.ones(4*N))[0]**2) @ W1)
G1 = (P1, W1) + basis(P1, scale); G2 = (P2, W2) + basis(P2, scale)
def scalar(G, v): return (G[2]*(G[1]*v)) @ G[2].T
def linear(G, A):                                     # (A.p + p.A)/2
    M = (G[2]*G[1]) @ np.einsum('ipk,pk->ip', G[3], A).T
    return -.5j*(M - M.T)
def AB(G, o): return [.5*np.cross(e, G[0] - o) for e in I3]
def AM(G, c):
    s = G[0] - c; return [np.cross(e, s)/np.linalg.norm(s, axis=1)[:, None]**3 for e in I3]
def pairs(G, A1, A2): return np.array([[scalar(G, (a*b).sum(1)) for b in A2] for a in A1])
r1 = np.linalg.norm(P1, axis=1); S = scalar(G1, 1.0)
H0 = sum(.5*(G1[3][:, :, k]*W1) @ G1[3][:, :, k].T for k in range(3)) + scalar(G1, -1/r1)
E, C = eigh(H0, S)
if C[:, 0] @ G1[2][:, 0] < 0: C[:, 0] *= -1
assert abs(E[0] + .5) < 1e-10
def mo(M, Cm=C): return np.einsum('ip,...ij,jq->...pq', Cm, M, Cm, optimize=True)
def sos(h1, h2, En): return 2*np.real(np.einsum('an,bn->ab', h1[:, 0, 1:]/(En[1:] - En[0]), h2[:, 1:, 0]))
def field_mats(o): return np.array([linear(G1, a) for a in AB(G1, o)]), pairs(G1, AB(G1, o), AB(G1, o))
aoB, aoBB = field_mats(d); aoB0, aoBB0 = field_mats(zero)
hB, hBB, hB0, hBB0 = mo(aoB), mo(aoBB), mo(aoB0), mo(aoBB0)

# ---------- first-order function for B along y ----------
k = np.cross(I3[1], d); psi0 = np.exp(-r1)/np.sqrt(np.pi)
psi1_num = (C[:, 1:] @ (-hB[1, 1:, 0]/(E[1:] - E[0]))) @ G1[2]
psi1_err = np.sqrt(W1 @ abs(psi1_num - .5j*(P1 @ k)*psi0)**2)
psi1_norm = np.sqrt(W1 @ abs(psi1_num)**2)
assert psi1_err < 1e-6 and abs(psi1_norm - np.linalg.norm(k)/2) < 1e-6

# ---------- finite-field second derivatives ----------
def finite_field(hm, hmB, h=2e-4):
    def en(v):
        B, mu = v[:3], v[3:]
        H = (np.diag(E) + np.einsum('a,aij->ij', B, hB) + .5*np.einsum('a,b,abij->ij', B, B, hBB)
             + np.einsum('a,aij->ij', mu, hm) + np.einsum('a,b,abij->ij', mu, B, hmB))
        return eigvalsh(H)[0]
    e = h*np.eye(6)
    T = np.array([[(en(e[i] + e[j]) - en(e[i] - e[j]) - en(e[j] - e[i]) + en(-e[i] - e[j]))/(4*h*h)
                   for j in range(3)] for i in range(6)])
    return -T[:3], T[3:]
close = lambda a, b, tol: np.abs(a - b).max() < tol
FF = 2e-5   # fourth-order terms ~ h^2 d^4 and round-off ~ eps*|H|/h^2
QD = 1e-5   # two-centre quadrature

# ---------- magnetisability ----------
D = d @ d*I3 - np.outer(d, d)
xi_dia, xi_para = -hBB[:, :, 0, 0], sos(hB, hB, E)
assert close(-hBB0[:, :, 0, 0], -.5*I3, 1e-7) and close(sos(hB0, hB0, E), 0, 1e-12)
assert close(xi_dia, -.5*I3 - D/4, 1e-7) and close(xi_para, D/4, 1e-7)
# ---------- shielding at the nucleus ----------
hmN = mo(np.array([linear(G1, a) for a in AM(G1, zero)])); hmBN = mo(pairs(G1, AM(G1, zero), AB(G1, d)))
sN_dia, sN_para = hmBN[:, :, 0, 0], -sos(hmN, hB, E)
xi_ff, sN_ff = finite_field(hmN, hmBN)
assert close(xi_ff, -.5*I3, FF)
assert close(sN_dia, I3/3, 1e-7) and close(sN_para, 0, 1e-10) and close(sN_ff, I3/3, FF)
# ---------- shielding at the displaced probe ----------
rho2 = np.exp(-2*np.linalg.norm(P2, axis=1))/np.pi; s2 = P2 - Rvec
assert abs(W2 @ rho2 - 1) < 1e-6
F = (W2*rho2/np.linalg.norm(s2, axis=1)**3) @ s2
ex = np.exp(-2*R); q = 1 - ex*(1 + 2*R + 2*R**2); Pq = q - ex*(4*R**3/3 + 2*R**4/3); t = (1 + 2*R)*ex/3
assert close(F, -q*Rhat/R**2, QD)
cent = np.diag([t - Pq/(2*R**3), t - Pq/(2*R**3), t + Pq/R**3])
shift = q/(2*R**2)*(d @ Rhat*I3 - np.outer(d, Rhat))
hmR = mo(np.array([linear(G2, a) for a in AM(G2, Rvec)])); hmBR = mo(pairs(G2, AM(G2, Rvec), AB(G2, d)))
sR_cent = mo(pairs(G2, AM(G2, Rvec), AB(G2, zero)))[:, :, 0, 0] - sos(hmR, hB0, E)
sR_dia, sR_para = hmBR[:, :, 0, 0], -sos(hmR, hB, E)
sR_ff = finite_field(hmR, hmBR)[1]
assert close(sR_cent, cent, QD) and abs(np.trace(sR_cent)/3 - t) < QD
assert close(sR_dia, cent + shift, QD) and close(sR_para, -shift, QD) and close(sR_ff, cent, FF)

# ---------- completeness: bound levels and small bases ----------
def Rnp(n, r):
    x = 2*r/n
    return np.sqrt((2/n)**3/(2*n)*np.exp(gammaln(n - 1) - gammaln(n + 2)))*x*np.exp(-x/2)*lag(n - 2, 3, x)
xq, wq = leggauss(400)
assert abs(750*wq @ (Rnp(20, 750*(xq + 1))*750*(xq + 1))**2 - 1) < 1e-7
fn = {n: 2*quad(lambda r: Rnp(n, r)*2*np.exp(-r)*r*r, 0, 60, limit=200)[0]**2/3/(.5 - .5/n**2)
      for n in range(2, 21)}
assert abs(fn[2] - 2**13/3**9) < 1e-9
assert all(fn[n]*n**3 > fn[n + 1]*(n + 1)**3 for n in range(2, 20))
bound_est = sum(fn.values()) + fn[20]*20**3*hurwitz(3, 21)
assert bound_est < .6
origin_err = {}
for nb in (1, 3, 6, 12):
    ix = np.array([b*N + n for b in range(4) for n in range(nb)])
    En, Cs = eigh(H0[np.ix_(ix, ix)], S[np.ix_(ix, ix)]); Cf = np.zeros((4*N, len(ix))); Cf[ix] = Cs
    xi = [-mo(b2, Cf)[:, :, 0, 0] + sos(mo(b1, Cf), mo(b1, Cf), En) for b1, b2 in ((aoB, aoBB), (aoB0, aoBB0))]
    origin_err[nb] = xi[0] - xi[1]
assert close(origin_err[1], (zeta - 1)*D/4, 1e-10)
errs = [abs(origin_err[n][1, 1]) for n in (1, 3, 6, 12)]
assert errs[0] > errs[1] > errs[2] > errs[3]

# ---------- output ----------
ppm = alpha**2*1e6; au_xi = physical_constants['atomic unit of magnetizability'][0]
def comp(T, nd):
    v = [np.round(T[i, j], nd) + 0.0 for i, j in ((0, 0), (1, 1), (2, 2), (0, 2), (2, 0))]
    return ' '.join(f'{x:.{nd}f}' for x in v)
print(f'd = {d} bohr, d^2 = {d @ d:.1f} bohr^2; probe R = {Rvec} bohr')
print(f'basis: zeta = {zeta} 1/bohr, {N} radial functions for s and for p')
print(f'alpha^2 = {ppm:.4f} ppm; a.u. of magnetisability = {au_xi:.5e} J/T^2')
print(f'E0 (basis) = {E[0]:.10f} hartree')
print(f'B along y (1 a.u.): k = {k + 0.0}, |psi1| = {psi1_norm:.6f}, |num - closed| = {psi1_err:.1e}')
print('tensors listed as xx yy zz xz zx (xy, yx, yz, zy vanish)')
print('D (bohr^2):', comp(D, 2))
print('xi_dia (a.u.):', comp(xi_dia, 6))
print('xi_para (a.u.):', comp(xi_para, 6))
print('xi dia+para (a.u.):', comp(xi_dia + xi_para, 6))
print('xi finite field (a.u.):', comp(xi_ff, 5))
print(f'xi_iso = {np.trace(xi_dia + xi_para)/3*au_xi:.4e} J/T^2')
print('nucleus sigma_dia (ppm):', comp(sN_dia*ppm, 4))
print('nucleus sigma_para (ppm):', comp(sN_para*ppm, 4))
print('nucleus sigma finite field (ppm):', comp(sN_ff*ppm, 3))
print(f'alpha^2/3 = {ppm/3:.4f} ppm')
print(f'exp(-2R) = {ex:.6f}, q = {q:.6f}, P = {Pq:.6f}, t = {t:.6f}, P/R^3 = {Pq/R**3:.6f} (a.u.)')
print(f'F_z quadrature = {F[2]:.6f}, -q/R^2 = {-q/R**2:.6f} 1/bohr^2')
print(f'alpha^2 q/(2R^2) = {ppm*q/(2*R**2):.4f} ppm/bohr')
print('probe centred, formula (ppm):', comp(cent*ppm, 3))
print('probe centred, basis (ppm):', comp(sR_cent*ppm, 3))
print('probe dia shift, formula (ppm):', comp(shift*ppm, 3))
print('probe sigma_dia (ppm):', comp(sR_dia*ppm, 3))
print('probe sigma_para (ppm):', comp(sR_para*ppm, 3))
print('probe dia+para (ppm):', comp((sR_dia + sR_para)*ppm, 3))
print('probe finite field (ppm):', comp(sR_ff*ppm, 3))
print(f'probe iso (ppm): dia {np.trace(sR_dia)/3*ppm:.3f}, para {np.trace(sR_para)/3*ppm:.3f}, total {t*ppm:.3f}')
print(f'share of S: 2p {fn[2]:.4f}, n<=10 {sum(fn[n] for n in range(2, 11)):.4f}, n<=20 {sum(fn.values()):.4f}')
print(f'n^3 f_n at n=20: {fn[20]*8000:.3f}; all bound levels, n^-3 tail estimate: {bound_est:.3f}')
print(f'xi_yy with 2p only in the para sum = {xi_dia[1, 1] + fn[2]*D[1, 1]/4:.4f} a.u.')
for nb in (1, 3, 6, 12):
    print(f'xi_yy(d) - xi_yy(0), {nb} radial functions: {origin_err[nb][1, 1]:.3e} a.u.')
print('PASS')
```

Printed output:

```
d = [1. 0. 2.] bohr, d^2 = 5.0 bohr^2; probe R = [0.  0.  1.5] bohr
basis: zeta = 1.3 1/bohr, 12 radial functions for s and for p
alpha^2 = 53.2514 ppm; a.u. of magnetisability = 7.89104e-29 J/T^2
E0 (basis) = -0.5000000000 hartree
B along y (1 a.u.): k = [ 2.  0. -1.], |psi1| = 1.118034, |num - closed| = 1.5e-09
tensors listed as xx yy zz xz zx (xy, yx, yz, zy vanish)
D (bohr^2): 4.00 5.00 1.00 -2.00 -2.00
xi_dia (a.u.): -1.500000 -1.750000 -0.750000 0.500000 0.500000
xi_para (a.u.): 1.000000 1.250000 0.250000 -0.500000 -0.500000
xi dia+para (a.u.): -0.500000 -0.500000 -0.500000 0.000000 0.000000
xi finite field (a.u.): -0.50000 -0.50000 -0.50000 0.00000 0.00000
xi_iso = -3.9455e-29 J/T^2
nucleus sigma_dia (ppm): 17.7505 17.7505 17.7505 0.0000 0.0000
nucleus sigma_para (ppm): 0.0000 0.0000 0.0000 0.0000 0.0000
nucleus sigma finite field (ppm): 17.750 17.750 17.750 0.000 0.000
alpha^2/3 = 17.7505 ppm
exp(-2R) = 0.049787, q = 0.576810, P = 0.184737, t = 0.066383, P/R^3 = 0.054737 (a.u.)
F_z quadrature = -0.256360, -q/R^2 = -0.256360 1/bohr^2
alpha^2 q/(2R^2) = 6.8258 ppm/bohr
probe centred, formula (ppm): 2.078 2.078 6.450 0.000 0.000
probe centred, basis (ppm): 2.078 2.078 6.450 0.000 0.000
probe dia shift, formula (ppm): 13.652 13.652 0.000 -6.826 0.000
probe sigma_dia (ppm): 15.729 15.729 6.450 -6.826 0.000
probe sigma_para (ppm): -13.652 -13.652 0.000 6.826 0.000
probe dia+para (ppm): 2.078 2.078 6.450 0.000 0.000
probe finite field (ppm): 2.078 2.078 6.450 0.000 0.000
probe iso (ppm): dia 12.636, para -9.101, total 3.535
share of S: 2p 0.4162, n<=10 0.5578, n<=20 0.5631
n^3 f_n at n=20: 1.573; all bound levels, n^-3 tail estimate: 0.565
xi_yy with 2p only in the para sum = -1.2298 a.u.
xi_yy(d) - xi_yy(0), 1 radial functions: 3.750e-01 a.u.
xi_yy(d) - xi_yy(0), 3 radial functions: 5.110e-03 a.u.
xi_yy(d) - xi_yy(0), 6 radial functions: 3.828e-07 a.u.
xi_yy(d) - xi_yy(0), 12 radial functions: -1.743e-14 a.u.
PASS
```
